# Comment on a bare Hellmann-Feynman rule for Kohn-Sham eigenvalues: a program that tests the result

```python
"""
Result under test: for a Kohn-Sham system in an external potential v_ext(R),
    d eps_i/dR = <phi_i| v1 + K n1 |phi_i>,   v1 = d v_ext/dR,
and not <phi_i|v1|phi_i>; the total energy does obey dE/dR = int n v1 + ion term.
n1 is the self-consistent density response, K the Hartree-exchange kernel,
chi0 the independent-particle response: (1 - chi0 K) n1 = chi0 v1.
Model: one-dimensional molecule, soft-Coulomb interaction 1/sqrt(x^2+1),
exchange-only local density functional, fixed sinc grid, Hartree atomic units.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.special import iti0k0, k0, k1
from scipy.constants import physical_constants

step = 0.2
x = step * np.arange(-125, 126)
npts = len(x)
charge_a, charge_b = 3.0, 1.0
pos_a, pos_b = -1.5, 1.5
full_occ = np.array([2.0, 2.0])

# Sinc-grid kinetic energy and first-derivative matrices
diff = np.arange(npts)[:, None] - np.arange(npts)[None, :]
safe = np.where(diff == 0, 1, diff)
sign = np.where(diff % 2 == 0, 1.0, -1.0)
kinetic = np.where(diff == 0, np.pi**2 / (6 * step**2), sign / (step * safe)**2)
gradient = np.where(diff == 0, 0.0, sign / (step * safe))
coulomb = step / np.sqrt((x[:, None] - x[None, :])**2 + 1)


def ion_potential(charge, pos):
    return -charge / np.sqrt((x - pos)**2 + 1)


def ion_potential_d1(charge, pos):
    return -charge * (x - pos) / ((x - pos)**2 + 1)**1.5


def ion_potential_d2(charge, pos):
    u = (x - pos)**2 + 1
    return charge * u**-1.5 - 3 * charge * (x - pos)**2 * u**-2.5


def exchange_density(n):
    q = np.pi * n
    return -(q * iti0k0(q)[1] - (1 - q * k1(q))) / np.pi**2


def hx_potential(n):
    return coulomb @ n - iti0k0(np.pi * n)[1] / np.pi


def hx_kernel(n):
    return coulomb + np.diag(-k0(np.pi * n))


def independent_response(eps, psi, occ):
    chi = np.zeros((npts, npts))
    for i, f in enumerate(occ):
        pair = psi * psi[:, i:i + 1]
        gap = eps[i] - eps
        gap[i] = np.inf
        chi += 2 * f * (pair / gap) @ pair.T / step
    return chi


def solve_scf(xa, xb, occ, start):
    """Self-consistent solution: linear mixing far away, Newton steps nearby."""
    n = start.copy()
    vext = ion_potential(charge_a, xa) + ion_potential(charge_b, xb)
    for _ in range(300):
        vhx = hx_potential(n)
        eps, psi = eigh(kinetic + np.diag(vext + vhx))
        residual = psi[:, :2]**2 @ occ / step - n
        error = step * np.abs(residual).sum()
        if error < 1e-11:
            break
        if error < 0.1:
            chi = independent_response(eps, psi, occ)
            n = n + np.linalg.solve(np.eye(npts) - chi @ hx_kernel(n), residual)
        else:
            n = n + 0.2 * residual
        n = np.maximum(n, 1e-30)
    assert error < 1e-11, "self-consistency not reached"
    energy = (occ @ eps[:2] - step * n @ vhx + 0.5 * step * n @ coulomb @ n
              + step * exchange_density(n).sum()
              + charge_a * charge_b / np.sqrt((xb - xa)**2 + 1))
    return energy, eps, psi, n


def first_difference(values, h):
    """Fourth-order central derivative from values at -2h, -h, 0, h, 2h."""
    return (values[0] - 8 * values[1] + 8 * values[3] - values[4]) / (12 * h)


def backward_difference(values, h):
    """Third-order one-sided derivative from values at 0, -h, -2h, -3h."""
    return (11 * values[0] - 18 * values[1] + 9 * values[2]
            - 2 * values[3]) / (6 * h)


# Exchange functional against the real-space one-particle density matrix
n_gas = 0.6
u = np.linspace(0, 4000, 800001)
integrand = np.sinc(n_gas * u / 2)**2 / np.sqrt(u**2 + 1)
ex_direct = -0.5 * n_gas**2 * np.sum((integrand[1:] + integrand[:-1]) / 2) * u[1]
ex_formula = exchange_density(np.array([n_gas]))[0]
assert abs(ex_direct - ex_formula) < 1e-6
dn = 1e-4
n_three = np.array([n_gas - dn, n_gas, n_gas + dn])
vx_three = -iti0k0(np.pi * n_three)[1] / np.pi
ex_three = exchange_density(n_three)
assert abs((ex_three[2] - ex_three[0]) / (2 * dn) - vx_three[1]) < 1e-6
assert abs((vx_three[2] - vx_three[0]) / (2 * dn) + k0(np.pi * n_gas)) < 1e-6

# Reference molecule
guess = 3 * np.exp(-(x - pos_a)**2) + np.exp(-(x - pos_b)**2) + 1e-12
guess *= 4 / (step * guess.sum())
energy, eps, psi, n = solve_scf(pos_a, pos_b, full_occ, guess)
assert max(n[0], n[-1]) < 1e-6
orbital_density = psi[:, :2]**2 / step
kernel = hx_kernel(n)
chi0 = independent_response(eps, psi, full_occ)
dielectric = np.eye(npts) - chi0 @ kernel

# Response to moving ion B
v1 = ion_potential_d1(charge_b, pos_b)
v2 = ion_potential_d2(charge_b, pos_b)
n1 = np.linalg.solve(dielectric, chi0 @ v1)
bare = step * orbital_density.T @ v1
hartree_part = step * orbital_density.T @ (coulomb @ n1)
exchange_part = step * orbital_density.T @ (-k0(np.pi * n) * n1)
full = bare + hartree_part + exchange_part
one_shot = bare + step * orbital_density.T @ (kernel @ (chi0 @ v1))

# Finite differences of fully converged calculations
dr = 0.02
runs = [(energy, eps, psi, n) if k == 0 else
        solve_scf(pos_a, pos_b + k * dr, full_occ, n) for k in range(-2, 3)]
eps_fd = first_difference([r[1][:2] for r in runs], dr)
n1_fd = first_difference([r[3] for r in runs], dr)
energies = [r[0] for r in runs]
force_fd = first_difference(energies, dr)
curv_fd = (-energies[0] + 16 * energies[1] - 30 * energies[2]
           + 16 * energies[3] - energies[4]) / (12 * dr**2)
assert np.max(np.abs(full - eps_fd)) < 1e-6
assert np.max(np.abs(n1 - n1_fd)) < 1e-5
assert np.max(np.abs(bare - eps_fd)) > 1e-2
assert np.max(np.abs(one_shot - eps_fd)) > 1e-3

# Total energy: first derivative needs n, second needs n1
bond = pos_b - pos_a
w = bond**2 + 1
ion_d1 = -charge_a * charge_b * bond * w**-1.5
ion_d2 = charge_a * charge_b * (-w**-1.5 + 3 * bond**2 * w**-2.5)
electron_d1 = step * n @ v1
energy_d1 = electron_d1 + ion_d1
energy_d2 = step * (n1 @ v1 + n @ v2) + ion_d2
assert abs(energy_d1 - force_fd) < 1e-6
assert abs(energy_d2 - curv_fd) < 1e-5

# Sum of eigenvalues differs from the electronic energy derivative
sum_fd = full_occ @ eps_fd
sum_extra = step * n @ kernel @ n1
assert abs(sum_fd - electron_d1 - sum_extra) < 1e-5

# With the Hartree-exchange potential frozen, the bare rule is right
vhx = hx_potential(n)
frozen = [eigh(kinetic + np.diag(vhx + ion_potential(charge_a, pos_a)
          + ion_potential(charge_b, pos_b + k * dr)), eigvals_only=True)[:2]
          for k in range(-2, 3)]
frozen_fd = first_difference(frozen, dr)
assert np.max(np.abs(frozen_fd - bare)) < 1e-6

# Janak's theorem and relaxed density change on altering an occupation
df = 0.01
janak, occupation_route = np.zeros(2), np.zeros(2)
for i in range(2):
    series = [(energy, eps, psi, n)]
    for k in range(1, 4):
        occ = full_occ.copy()
        occ[i] -= k * df
        series.append(solve_scf(pos_a, pos_b, occ, n))
    janak[i] = backward_difference([s[0] for s in series], df)
    relaxed_fd = backward_difference([s[3] for s in series], df)
    relaxed = np.linalg.solve(dielectric, orbital_density[:, i])
    assert np.max(np.abs(relaxed - relaxed_fd)) < 1e-4
    occupation_route[i] = step * relaxed_fd @ v1
assert np.max(np.abs(janak - eps[:2])) < 1e-5
assert np.max(np.abs(occupation_route - eps_fd)) < 1e-4

# Rigid translation: eigenvalues cannot change, yet the bare values are not zero
v1_shift = v1 + ion_potential_d1(charge_a, pos_a)
n1_shift = np.linalg.solve(dielectric, chi0 @ v1_shift)
bare_shift = step * orbital_density.T @ v1_shift
full_shift = bare_shift + step * orbital_density.T @ (kernel @ n1_shift)
hx_gradient = step * orbital_density.T @ (kernel @ (gradient @ n))
shift = 0.37
moved = solve_scf(pos_a + shift, pos_b + shift, full_occ, n)
shift_change = moved[1][:2] - eps[:2]
assert np.max(np.abs(shift_change)) < 1e-5
assert np.max(np.abs(full_shift)) < 1e-5
assert np.max(np.abs(n1_shift + gradient @ n)) < 1e-4
assert np.min(np.abs(bare_shift)) > 1e-3
assert np.max(np.abs(bare_shift - hx_gradient)) < 1e-5
assert abs(full_occ @ bare_shift) < 1e-5

hartree_ev = physical_constants["Hartree energy in eV"][0]
bohr_angstrom = physical_constants["Bohr radius"][0] * 1e10
convert = hartree_ev / bohr_angstrom
print(f"ion charges A, B: {charge_a:.0f}, {charge_b:.0f} e; bond length {bond:.1f} bohr")
print(f"grid: {npts} points, spacing {step:.1f} bohr, from {x[0]:.0f} to {x[-1]:.0f} bohr")
print(f"finite-difference steps: bond {dr} bohr, occupation {df} electrons")
print(f"total energy: {energy:.6f} hartree")
print("Derivatives with respect to bond length, ion B moving (hartree/bohr):")
for i, name in enumerate(["lower orbital", "upper orbital (HOMO)"]):
    print(f"{name}: eigenvalue {eps[i]:.6f} hartree")
    print(f"  bare expectation value        {bare[i]: .6f}")
    print(f"  frozen-potential difference   {frozen_fd[i]: .6f}")
    print(f"  induced Hartree part          {hartree_part[i]: .6f}")
    print(f"  induced exchange part         {exchange_part[i]: .6f}")
    print(f"  one-shot response result      {one_shot[i]: .6f}")
    print(f"  self-consistent result        {full[i]: .6f}")
    print(f"  finite difference of SCF      {eps_fd[i]: .6f}")
    print(f"  occupation-response route     {occupation_route[i]: .6f}")
    print(f"  Janak dE/df {janak[i]:.6f} hartree")
print(f"HOMO bare derivative: {bare[1] * convert:.4f} eV/angstrom")
print(f"HOMO true derivative: {full[1] * convert:.4f} eV/angstrom")
print(f"electronic term int n v1: {electron_d1:.6f} hartree/bohr")
print(f"ion-ion term: {ion_d1:.6f} hartree/bohr")
print(f"dE/dR formula: {energy_d1:.6f} hartree/bohr")
print(f"dE/dR finite difference: {force_fd:.6f} hartree/bohr")
print(f"d2E/dR2 from first-order density: {energy_d2:.6f} hartree/bohr^2")
print(f"d2E/dR2 finite difference: {curv_fd:.6f} hartree/bohr^2")
print(f"derivative of occupied eigenvalue sum: {sum_fd:.6f} hartree/bohr")
print(f"extra term int n K n1: {sum_extra:.6f} hartree/bohr")
print("Rigid translation, lower and upper orbital:")
print(f"  bare values: {bare_shift[0]:.6f}, {bare_shift[1]:.6f} hartree/bohr")
print(f"  largest self-consistent value: {np.max(np.abs(full_shift)):.1e} hartree/bohr")
print(f"  largest eigenvalue change for {shift} bohr shift: "
      f"{np.max(np.abs(shift_change)):.1e} hartree")
print("verified")
```

It prints:

```
ion charges A, B: 3, 1 e; bond length 3.0 bohr
grid: 251 points, spacing 0.2 bohr, from -25 to 25 bohr
finite-difference steps: bond 0.02 bohr, occupation 0.01 electrons
total energy: -4.835408 hartree
Derivatives with respect to bond length, ion B moving (hartree/bohr):
lower orbital: eigenvalue -0.770015 hartree
  bare expectation value         0.109455
  frozen-potential difference    0.109455
  induced Hartree part          -0.140283
  induced exchange part          0.006435
  one-shot response result      -0.194136
  self-consistent result        -0.024393
  finite difference of SCF      -0.024393
  occupation-response route     -0.024393
  Janak dE/df -0.770015 hartree
upper orbital (HOMO): eigenvalue -0.198505 hartree
  bare expectation value         0.040059
  frozen-potential difference    0.040059
  induced Hartree part          -0.020235
  induced exchange part         -0.012580
  one-shot response result       0.042681
  self-consistent result         0.007244
  finite difference of SCF       0.007244
  occupation-response route      0.007244
  Janak dE/df -0.198505 hartree
HOMO bare derivative: 2.0599 eV/angstrom
HOMO true derivative: 0.3725 eV/angstrom
electronic term int n v1: 0.299028 hartree/bohr
ion-ion term: -0.284605 hartree/bohr
dE/dR formula: 0.014423 hartree/bohr
dE/dR finite difference: 0.014423 hartree/bohr
d2E/dR2 from first-order density: 0.068332 hartree/bohr^2
d2E/dR2 finite difference: 0.068332 hartree/bohr^2
derivative of occupied eigenvalue sum: -0.034298 hartree/bohr
extra term int n K n1: -0.333325 hartree/bohr
Rigid translation, lower and upper orbital:
  bare values: 0.119459, -0.119459 hartree/bohr
  largest self-consistent value: 3.8e-12 hartree/bohr
  largest eigenvalue change for 0.37 bohr shift: 7.8e-13 hartree
verified
```
